# Landau-Zener Tunnelling Through a Weak Zone-Boundary Gap: test program

```python
"""
Result under test: an electron driven by a constant force e*F through a weak
zone-boundary gap E_g crosses to the next band with probability
    P = exp(-pi E_g^2 / (4 hbar v e F)),   v = hbar G / (2 m),  G = 2 pi / a.
Potential: 2 V cos(G x), E_g = 2 V; a = period, m = mass, F = field.
E_B = hbar^2 (G/2)^2 / (2 m) is the free energy at the zone boundary.
Working units: eV, nm, fs; fields are entered in MV/cm (1 MV/cm = 0.1 V/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

HBAR = const.hbar / const.e * 1e15                       # eV fs
HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2
KB = const.k / const.e                                 # eV/K

# Rough typical parameters of a weak superlattice in a wide-gap host
mass_ratio = 0.2
period = 6.0
gap = 0.030
field = 0.05
host_gap = 3.4
phonon_energy = 0.090
scattering_time = 100.0
density_cm3 = 1e17
permittivity_ratio = 9.0
breakdown_field = 3.0

G = 2 * np.pi / period
h2m = HBAR2_OVER_ME / mass_ratio                       # hbar^2/m
E_B = 0.5 * h2m * (G / 2)**2
v_boundary = h2m * G / (2 * HBAR)                      # nm/fs


def force(field_mvcm):
    return 0.1 * field_mvcm                            # eV/nm


def exponent(gap_ev, velocity, field_mvcm):
    return np.pi * gap_ev**2 / (4 * HBAR * velocity * force(field_mvcm))


def kinetic(k, nonparabolic_gap=None):
    parabola = 0.5 * h2m * k**2
    if nonparabolic_gap is None:
        return parabola
    e0 = nonparabolic_gap
    return 0.5 * e0 * (np.sqrt(1 + 4 * parabola / e0) - 1)


def bloch_matrices(k_values, gap_ev, waves=3, nonparabolic_gap=None):
    k_values = np.atleast_1d(k_values)
    n = np.arange(-waves, waves + 2)
    size = len(n)
    H = np.zeros((len(k_values), size, size))
    i = np.arange(size)
    H[:, i, i] = kinetic(k_values[:, None] - n * G, nonparabolic_gap)
    H[:, i[:-1], i[1:]] = gap_ev / 2
    H[:, i[1:], i[:-1]] = gap_ev / 2
    return H


def sweep_probability(gap_ev, field_mvcm, waves=3, steps=4000,
                      nonparabolic_gap=None):
    """Many-wave evolution from k=0 to k=G; population outside lowest band."""
    k_mid = (np.arange(steps) + 0.5) * G / steps
    dt = HBAR * G / force(field_mvcm) / steps
    energies, vectors = np.linalg.eigh(
        bloch_matrices(k_mid, gap_ev, waves, nonparabolic_gap))
    phases = np.exp(-1j * energies * dt / HBAR)
    ends = np.linalg.eigh(bloch_matrices(
        np.array([0.0, G]), gap_ev, waves, nonparabolic_gap))[1]
    c = ends[0, :, 0].astype(complex)
    for U, phase in zip(vectors, phases):
        c = U @ (phase * (U.T @ c))
    return 1 - abs(ends[1, :, 0] @ c)**2


def packet_probability(gap_ev, field_mvcm, cells=100, points=1000, steps=3000):
    """Real-space wave packet in 2V cos(Gx) - eFx, split-operator evolution."""
    length = cells * period
    x = np.fft.fftfreq(points, 1 / length)
    k = 2 * np.pi * np.fft.fftfreq(points, length / points)
    per_cell = points // cells
    index = np.arange(points).reshape(per_cell, cells).T
    H = np.zeros((cells, per_cell, per_cell))
    i = np.arange(per_cell)
    H[:, i, i] = kinetic(k[index])
    H[:, i, (i + 1) % per_cell] = gap_ev / 2
    H[:, (i + 1) % per_cell, i] = gap_ev / 2
    lowest = np.linalg.eigh(H)[1][:, :, 0]
    m = np.arange(cells)
    main_wave = np.where(m < cells // 2, 0, per_cell - 1)
    lowest = lowest * np.sign(lowest[m, main_wave])[:, None]
    crystal_k = k[index[m, main_wave]]
    width = 30.0
    phi = np.zeros(points, complex)
    phi[index] = np.exp(-(crystal_k * width)**2)[:, None] * lowest
    phi /= np.linalg.norm(phi)
    dt = HBAR * G / force(field_mvcm) / steps
    potential = gap_ev * np.cos(G * x) - force(field_mvcm) * x
    half_kinetic = np.exp(-0.5j * kinetic(k) * dt / HBAR)
    kick = np.exp(-1j * potential * dt / HBAR)
    for _ in range(steps):
        phi = half_kinetic * np.fft.fft(kick * np.fft.ifft(half_kinetic * phi))
    return 1 - np.sum(abs(np.sum(lowest * phi[index], axis=1))**2)


# --- Landau-Zener problem: contour solution against direct integration ---
def contour_solution(tau, g):
    r = np.linspace(-15, 15, 12001)
    direction = np.exp(0.25j * np.pi)
    w = 1j + r * direction                             # passes above w = 0
    log_w = np.log(-1j * w) + 0.5j * np.pi             # cut points downward
    common = np.exp(0.5j * w**2 - 1j * w * tau - 1j * g**2 * log_w)
    step = (r[1] - r[0]) * direction
    return np.array([np.sum(common) * step / g, np.sum(common / w) * step])


for g in (0.2, 0.35, 0.6):
    start, end = contour_solution(-6.0, g), contour_solution(6.0, g)
    run = solve_ivp(lambda t, b: [-1j * (t * b[0] + g * b[1]), -1j * g * b[0]],
                    (-6, 6), start, method="DOP853", rtol=1e-10, atol=1e-11)
    assert np.allclose(run.y[:, -1], end, atol=1e-5 * np.linalg.norm(end))
    norm = np.sum(abs(start)**2)
    assert abs(norm * g**2 / (2 * np.pi * np.exp(2 * np.pi * g**2)) - 1) < 1e-6
    T = 40.0
    first = np.linalg.eigh([[-T / 2, g], [g, T / 2]])[1][:, 0]
    last = np.linalg.eigh([[T / 2, g], [g, -T / 2]])[1][:, 1]
    run = solve_ivp(lambda t, b: [-1j * (t / 2 * b[0] + g * b[1]),
                                  -1j * (g * b[0] - t / 2 * b[1])],
                    (-T, T), first.astype(complex), method="DOP853",
                    rtol=1e-9, atol=1e-11)
    p_direct = abs(last @ run.y[:, -1])**2
    assert abs(p_direct - np.exp(-2 * np.pi * g**2)) < 1e-3
    if g == 0.35:
        lz_direct, lz_formula = p_direct, np.exp(-2 * np.pi * g**2)

# --- Weak-gap band structure ---
boundary_levels = np.linalg.eigvalsh(bloch_matrices(G / 2, gap))[0]
true_gap = boundary_levels[1] - boundary_levels[0]
assert abs(true_gap / gap - 1) < 0.01
centre_levels = np.linalg.eigvalsh(bloch_matrices(G, gap))[0]
second_gap = centre_levels[2] - centre_levels[1]
assert abs(second_gap / ((gap / 2)**2 / (2 * E_B)) - 1) < 0.05
barrier = np.pi * gap / 2                              # equal wells and barriers
fourier = quad(lambda x: barrier * np.cos(G * x) / period,
               -period / 4, period / 4)[0]
assert abs(fourier - gap / 2) < 1e-10

# --- Final law against many-wave evolution at three fields ---
# Starting and stopping inside the zone leaves end ripples of this order:
# amplitude V * hbar * (sweep rate) / (4 E_B)^3 at each end.
table = []
for f in (0.025, 0.05, 0.1):
    p_formula = np.exp(-exponent(gap, v_boundary, f))
    p_sweep = sweep_probability(gap, f)
    ripple = gap / 2 * 2 * HBAR * v_boundary * force(f) / (4 * E_B)**3
    assert abs(p_sweep - p_formula) < 4 * ripple + 0.004
    table.append((f, p_formula, p_sweep))
p_main, p_main_sweep = table[1][1:]
assert abs(sweep_probability(gap, field, 5, 8000) - p_main_sweep) < 1e-4
p_packet = packet_probability(gap, field)
assert abs(p_packet - p_main_sweep) < 0.01

# --- Powers of gap and field, from evolution alone ---
s_ref = -np.log(sweep_probability(0.020, 0.02))
s_field = -np.log(sweep_probability(0.020, 0.04))
s_gap = -np.log(sweep_probability(0.010, 0.02))
field_power = np.log(s_field / s_ref) / np.log(2)
gap_power = np.log(s_ref / s_gap) / np.log(2)
assert abs(field_power + 1) < 0.05 and abs(gap_power - 2) < 0.05


# --- Only the boundary velocity matters: strongly nonparabolic test ---
def boundary_velocity(e0):
    return v_boundary / np.sqrt(1 + 4 * E_B / e0)


s_curved = -np.log(sweep_probability(0.020, 0.02, nonparabolic_gap=0.3))
s_curved_formula = exponent(0.020, boundary_velocity(0.3), 0.02)
assert abs(s_curved / s_curved_formula - 1) < 0.03
assert abs(s_curved / exponent(0.020, v_boundary, 0.02) - 1) > 0.15

# --- Host gap: two-band dispersion, exponent from the under-gap integral ---
v_host = np.sqrt(host_gap * h2m / 2) / HBAR
host_exponent = exponent(host_gap, v_host, field)
turning = host_gap / (2 * force(field))
under_gap = 2 * quad(lambda s: turning * np.cos(s)**2 * host_gap / 2
                     / (HBAR * v_host), -np.pi / 2, np.pi / 2)[0]
assert abs(under_gap / host_exponent - 1) < 1e-8

# --- Sizes of neglected effects for the example ---
half_zone_time = HBAR * (G / 2) / force(field)
passage_time = gap / (v_boundary * force(field))
phonon_delay = half_zone_time * (np.sqrt(phonon_energy / E_B) - 1)
zone_k = (np.arange(400) + 0.5) * G / 400
bands = np.linalg.eigvalsh(bloch_matrices(zone_k, gap))


def upper_share(temperature):
    weights = np.exp(-(bands - bands.min()) / (KB * temperature))
    return weights[:, 1:].sum() / weights.sum()


m_si = mass_ratio * const.m_e
dos_cm3 = 2 * (m_si * const.k * 300 / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
plasma_rate = np.sqrt(density_cm3 * 1e6 * const.e**2
                      / (permittivity_ratio * const.epsilon_0 * m_si))
F0 = exponent(gap, v_boundary, 1.0)
F0_au = F0 * 1e8 / const.physical_constants["atomic unit of electric field"][0]
p_nonparabolic = np.exp(-exponent(gap, boundary_velocity(host_gap), field))
p_heavy = np.exp(-1.1 * exponent(gap, v_boundary, field))
second_cross = np.exp(-exponent(second_gap, 2 * v_boundary, field))

print("INPUTS (rough typical values)")
print(f"mass = {mass_ratio:.2f} m_e; period = {period:.1f} nm")
print(f"minigap = {gap*1e3:.1f} meV; field = {field:.3f} MV/cm")
print(f"host gap = {host_gap:.1f} eV; phonon = {phonon_energy*1e3:.0f} meV")
print(f"scattering time = {scattering_time:.0f} fs")
print(f"density = {density_cm3:.1e} cm^-3; permittivity = {permittivity_ratio:.0f}")
print(f"host breakdown field = {breakdown_field:.1f} MV/cm")
print("BANDS AND CROSSING")
print(f"G = {G:.4f} nm^-1; V = {gap/2*1e3:.1f} meV")
print(f"square barrier height for this gap = {barrier*1e3:.1f} meV")
print(f"boundary energy E_B = {E_B*1e3:.2f} meV")
print(f"weakness V/(8 E_B) = {gap/2/(8*E_B):.4f}")
print(f"minigap from many waves = {true_gap*1e3:.3f} meV")
print(f"boundary velocity v = {v_boundary:.4f} nm/fs")
print(f"sweep rate alpha = {2*v_boundary*force(field)*1e3:.3f} meV/fs")
print(f"g^2 = {(gap/2)**2/(HBAR*2*v_boundary*force(field)):.4f}")
print(f"characteristic field F0 = {F0:.5f} MV/cm = {F0_au:.3e} a.u.")
print(f"exponent F0/F = {F0/field:.4f}")
print("PROBABILITY P: field (MV/cm), formula, many-wave evolution")
for f, p1, p2 in table:
    print(f"  {f:.3f}   {p1:.4f}   {p2:.4f}")
print(f"wave packet at {field:.3f} MV/cm: P = {p_packet:.4f}")
print(f"Bragg-reflected share 1-P (formula) = {1-p_main:.4f}")
print("TESTS OF THE LAW")
print(f"Landau-Zener g=0.35: direct {lz_direct:.5f}, formula {lz_formula:.5f}")
print(f"power of field = {field_power:.3f}; power of gap = {gap_power:.3f}")
print(f"curved band exponent: evolution {s_curved:.4f}")
print(f"curved band exponent: formula {s_curved_formula:.4f}")
print("NEGLECTED EFFECTS")
print(f"time from k=0 to boundary = {half_zone_time:.1f} fs")
print(f"unscattered on arrival = {np.exp(-half_zone_time/scattering_time):.3f}")
print(f"passage time E_g/(v e F) = {passage_time:.1f} fs")
print(f"scattered in passage = {1-np.exp(-passage_time/scattering_time):.3f}")
print(f"phonon threshold reached {phonon_delay:.1f} fs after boundary (free electron)")
print(f"thermal share above minigap, 300 K = {upper_share(300):.4f}")
print(f"thermal share above minigap, 450 K = {upper_share(450):.4f}")
print(f"density / band density of states, 300 K = {density_cm3/dos_cm3:.4f}")
print(f"plasma period = {2*np.pi/plasma_rate*1e15:.0f} fs")
print(f"P (formula) with host nonparabolicity = {p_nonparabolic:.4f}")
print(f"P (formula) with axial mass 10% larger = {p_heavy:.4f}")
print(f"second minigap = {second_gap*1e3:.3f} meV; crossing P = {second_cross:.5f}")
print(f"host-gap tunnelling exponent = {host_exponent:.0f}")
print(f"field / breakdown field = {field/breakdown_field:.4f}")
print("every check passed")
```

Output:

```
INPUTS (rough typical values)
mass = 0.20 m_e; period = 6.0 nm
minigap = 30.0 meV; field = 0.050 MV/cm
host gap = 3.4 eV; phonon = 90 meV
scattering time = 100 fs
density = 1.0e+17 cm^-3; permittivity = 9
host breakdown field = 3.0 MV/cm
BANDS AND CROSSING
G = 1.0472 nm^-1; V = 15.0 meV
square barrier height for this gap = 47.1 meV
boundary energy E_B = 52.23 meV
weakness V/(8 E_B) = 0.0359
minigap from many waves = 29.961 meV
boundary velocity v = 0.3031 nm/fs
sweep rate alpha = 3.031 meV/fs
g^2 = 0.1128
characteristic field F0 = 0.03543 MV/cm = 6.891e-06 a.u.
exponent F0/F = 0.7087
PROBABILITY P: field (MV/cm), formula, many-wave evolution
  0.025   0.2424   0.2413
  0.050   0.4923   0.4908
  0.100   0.7016   0.7019
wave packet at 0.050 MV/cm: P = 0.4913
Bragg-reflected share 1-P (formula) = 0.5077
TESTS OF THE LAW
Landau-Zener g=0.35: direct 0.46315, formula 0.46316
power of field = -1.018; power of gap = 2.001
curved band exponent: evolution 1.0130
curved band exponent: formula 1.0255
NEGLECTED EFFECTS
time from k=0 to boundary = 68.9 fs
unscattered on arrival = 0.502
passage time E_g/(v e F) = 19.8 fs
scattered in passage = 0.180
phonon threshold reached 21.6 fs after boundary (free electron)
thermal share above minigap, 300 K = 0.0314
thermal share above minigap, 450 K = 0.0822
density / band density of states, 300 K = 0.0446
plasma period = 473 fs
P (formula) with host nonparabolicity = 0.4819
P (formula) with axial mass 10% larger = 0.4586
second minigap = 2.135 meV; crossing P = 0.99821
host-gap tunnelling exponent = 2256
field / breakdown field = 0.0167
every check passed
```
